The normalising-flow independence sampler and its convergence rate

A normalising flow is an invertible map that turns simple random numbers into trial configurations of known probability density. A Metropolis test then corrects these trials to the Boltzmann distribution. One function, the ratio of the Boltzmann density to the trial density, determines the acceptance rate, the convergence rate and the statistical error of the partition function.

1. Premises

A classical simulation cell has d real coordinates, collected in the vector x and measured in a fixed length unit. Its potential energy U(x) is finite and continuous. At temperature T, with Boltzmann constant k and β = 1/(kT), the target density is

p(x) = exp(−βU(x))/Z,   Z = ∫ exp(−βU(x)) dx.   (1)

The configurational partition function Z is taken to be finite.

The flow x = f(z) maps d-dimensional space one-to-one onto itself. It is continuously differentiable, with a nonzero Jacobian determinant, and it is held fixed during sampling. The vectors z are drawn independently from a positive, continuous base density q₀(z).

The density of the resulting x is called q(x). Averages over p and q are written ⟨…⟩_p and ⟨…⟩_q. A prime marks a quantity evaluated at the trial point x′.

2. Trial density and weights

The flow carries a volume element dz into dx = |det(∂f/∂z)| dz. Both elements hold the same probability, so q(x) dx = q₀(z) dz. Taking logarithms gives

ln q(x) = ln q₀(z) − ln|det(∂f/∂z)|.   (2)

Define the raw weight v, which can be computed for each trial, and the normalised weight w:

v(x) = exp(−βU(x))/q(x),   w(x) = v(x)/Z = p(x)/q(x).   (3)

Since ⟨w⟩_q = ∫ p dx = 1, the least upper bound W = sup w is at least 1. It may be infinite.

3. The acceptance rule

In one step the chain draws z′ and proposes x′ = f(z′), independently of its present state x. It moves to x′ with probability a(x, x′). Otherwise it stays at x, which is counted again.

Detailed balance requires equal probability fluxes in the two directions:

p q′ a(x, x′) = p′ q a(x′, x).

Division by qq′ gives w a(x, x′) = w′ a(x′, x). Neither probability can exceed 1, so the common value of the two sides is at most min(w, w′). Choosing this largest value gives

a(x, x′) = min(1, w′/w) = min(1, v′/v).   (4)

The unknown Z has cancelled. The flux of accepted moves is

J(x, x′) = min(pq′, p′q) = qq′ min(w, w′) = pp′ min(1/w, 1/w′).   (5)

J is symmetric, so each region gains as much probability as it loses, and p is stationary. The mean acceptance in equilibrium is A = ∬ J dx dx′.

4. The convergence rate

By (5), the density of accepted moves from x to x′ obeys

J/p = p′ min(1/w, 1/w′) ≥ p′/W.

Each step is therefore equivalent to a coin toss. With probability 1/W the new state is drawn from p itself, and otherwise it is drawn from the transition probability that remains. After one draw from p, stationarity keeps the chain distributed as p. The chance of no such draw in n steps is (1 − 1/W)ⁿ. For any starting point and any region B with equilibrium probability p(B), it follows that

|Prob(xₙ in B) − p(B)| ≤ (1 − 1/W)ⁿ.   (6)

To find the spectral gap, let g(x) be an observable with finite, nonzero variance Var(g) under p. Let Pg(x) be its expected value one step after x. Detailed balance makes the operator P self-adjoint under the average over p. The gap γ is the distance from 1 to the top of the spectrum of P on observables of zero mean. The Rayleigh–Ritz principle gives

γ = inf D(g)/Var(g),

D(g) = ⟨g(g − Pg)⟩_p = ½ ∬ J (g − g′)² dx dx′,   (7)

where the infimum runs over g. The two forms of D agree because each is half the mean squared change of g in one equilibrium step, to which rejected moves add nothing.

For a lower bound, insert J ≥ pp′/W into (7):

D(g) ≥ (1/W) · ½ ∬ pp′ (g − g′)² dx dx′ = Var(g)/W.

Hence γ ≥ 1/W.

For an upper bound, take any positive c below W. Since w is continuous, there is a small ball B on which w > c. Let g be 1 inside B and 0 outside, so that Var(g) = p(B)[1 − p(B)]. The pairs that contribute to (7) have one point in B, and for them J ≤ pp′/c. Thus D(g) ≤ Var(g)/c, and γ ≤ 1/c. Letting c rise to W makes the two bounds meet:

γ = 1/W = 1/sup w.   (8)

An unbounded weight gives a gap of zero.

For finite W, the gap also limits error bars. By the spectral theorem, the variance of an average of g over M equilibrium steps approaches τ Var(g)/M at large M. Here τ is a weighted mean of (1 + λ)/(1 − λ) over the spectral values λ, this fraction being the sum of the autocorrelations λ^|n| over all lags n. The fraction rises with λ, and λ ≤ 1 − γ, so

τ ≤ (2 − γ)/γ = 2W − 1.   (9)

5. The partition function

Averaging the raw weight over the trials cancels q:

⟨v⟩_q = ∫ q · exp(−βU)/q dx = Z.   (10)

The mean Ẑ of v over M trials, accepted and rejected alike, is therefore an unbiased estimate of Z. The trials are independent, so their variances add:

Var(Ẑ)/Z² = (⟨w²⟩_q − 1)/M.   (11)

The configurational free energy is F = −kT ln Z. Because the logarithm is concave, Jensen's inequality shows that the expected value of the estimate −kT ln Ẑ is at least F.

6. Acceptance for Gaussian log-weights

Suppose that ties w = w′ have zero probability. By symmetry, the region w′ > w supplies half of the integral of J. In that region J = qq′w = pq′, so

A = 2 Prob(w′ > w),   (12)

with x drawn from p and x′ drawn independently from q.

Now add the premise that ℓ = ln w is Gaussian under q, with mean μ and variance s². Normalisation requires ⟨exp ℓ⟩_q = exp(μ + s²/2) = 1, so μ = −s²/2. Since p = wq, the density of ℓ under p is its density under q multiplied by exp ℓ. Completing the square gives

exp(ℓ) exp[−(ℓ + s²/2)²/(2s²)] = exp[−(ℓ − s²/2)²/(2s²)].

Under p, then, ℓ is Gaussian with mean +s²/2 and the same variance. The difference Δ = ℓ′ − ℓ of the two independent values has mean −s² and variance 2s². Zero lies s/√2 standard deviations above this mean, so Prob(Δ > 0) = ½ erfc(s/2), where erfc is the complementary error function. Equation (12) becomes

A = erfc(s/2).   (13)

Suppose further that p and q both factorise into N identical, independent blocks. The log-weights of the blocks add, so s² = Nσ², where σ² is the variance for one block. By (13), holding A fixed as the cell grows requires σ² to fall as 1/N.

For such blocks, Gaussian or not, the largest weights multiply. If one block has the bound W₁, the gap is γ = W₁^(−N). A strictly Gaussian ℓ is unbounded and has γ = 0 at any s > 0, so the gap has to be found from (8) and cannot be read from (13).

7. Illustration: a hot semiconductor crystal

Take a model semiconductor crystal with N atoms in a periodic cell. Fixing the centre of mass leaves d = 3(N − 1) displacement coordinates. The energy is assumed harmonic, U = ½ xᵀHx, with a positive-definite stiffness matrix H that is independent of temperature. All results below belong to this model.

The target temperature is T = 1600 K. The flow is imperfect in that it is matched to an assumed temperature T₀ = 1680 K. With independent standard normal components of z, it is

x = √(kT₀) H^(−1/2) z.

Its Jacobian determinant is (kT₀)^(d/2)/√(det H), and (2) gives

q = exp(−|z|²/2)/Z₀,   Z₀ = (2πkT₀)^(d/2)/√(det H).

Define η = T₀/T − 1 = 0.0500. Then βU = (1 + η)|z|²/2, and the raw weight is v = Z₀ exp(−η|z|²/2). For t > −1, the Gaussian integral gives ⟨exp(−t|z|²/2)⟩_q = (1 + t)^(−d/2). Equations (10) and (3) therefore yield

Z = Z₀ (1 + η)^(−d/2),   w = (1 + η)^(d/2) exp(−η|z|²/2).

The matrix H has dropped out of w. For η > 0 the weight peaks at z = 0, and each squared component of z has variance 2 under q. Hence

γ = (T/T₀)^(d/2),   s² = dη²/2,   ⟨w²⟩_q = (1 + η)^d/(1 + 2η)^(d/2).   (14)

Here ln w is a sum of d independent non-Gaussian terms, and (12) can be evaluated without the Gaussian premise. Write |z′|² = X′ for the trial and |z|² = X/(1 + η) for the equilibrium state. Both X and X′ are then independent chi-squared variables with d degrees of freedom. The condition w′ > w becomes X′/(X + X′) < b, with b = T/(T + T₀). This ratio follows the beta distribution with both parameters equal to d/2, so

A = 2 [Γ(d)/Γ(d/2)²] ∫₀ᵇ [t(1 − t)]^(d/2 − 1) dt,   (15)

where Γ is the gamma function.

The table compares (13) with (15) and lists the gap. Its last column is the number of trials M at which (11) gives a relative standard error of 0.01 in Z.

N | s² | A from (13) | A from (15) | gap γ | trials M
64 | 0.236 | 0.731 | 0.738 | 0.0099 | 2400
216 | 0.806 | 0.525 | 0.536 | 1.5 × 10⁻⁷ | 1.1 × 10⁴
512 | 1.92 | 0.328 | 0.340 | 5.7 × 10⁻¹⁷ | 4.7 × 10⁴
1728 | 6.48 | 0.0719 | 0.0791 | 1.3 × 10⁻⁵⁵ | 3.6 × 10⁶

The largest difference between the two acceptance columns is 0.012. From the first row to the second, the acceptance falls by a factor of 1.4, while the gap falls by a factor of 6.8 × 10⁴.

The small gap has a direct meaning. A chain started on the ideal lattice sites, x = 0, sits at the largest weight. By (4), its chance of leaving in one step is ⟨w⟩_q/W = 1/W, so it attains the bound (6) and waits W steps on average for its first move. For N = 216 this wait is 6.8 × 10⁶ steps, although the same chain accepts a fraction 0.54 of its trials in equilibrium.

Finally, exchange the two temperatures, so that a flow matched to 1600 K samples a target at 1680 K. This exchanges p and q, which leaves J in (5), and therefore A, unchanged. But η is now negative, w grows without bound as |z| increases, and (8) gives γ = 0. The two samplers have the same mean acceptance, yet the flow that is wider than its target has a positive gap and the narrower one has none.